# Why PBE Field Gradients at Copper in CuF and CuCl Fail: test program

```python
"""
Result under test: in CuF and CuCl the PBE field gradient at Cu is far too
positive. An excessive axial 3d hole is one cause: exact exchange widens the
gap between 3d and the empty 4s-like orbital, shrinks the hole and lowers the
gradient. The direct hole term is only part of the change, and the hole alone
does not determine the gradient.

q      : V_zz at Cu (second derivative of the electrostatic potential), a.u.
T      : electronic operator (3 z^2 - r^2)/r^5 centred at Cu
h_m    : 2 minus the occupation of the free-ion Cu+ 3d orbital m
H      : h_sigma + (h_xz + h_yz)/2 - (h_xy + h_x2-y2), the axial hole
model  : direct 3d part of q = (4/7) <r^-3> H
a      : fraction of exact exchange in the PBE hybrid
gap    : LUMO energy minus the mean Fock energy of the 3d sigma orbital
All calculations are non-relativistic, at fixed bond lengths.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft, cc, lib

lib.num_threads(1)
HARTREE_EV = const.value('Hartree energy in eV')
EFG_UNIT = const.value('atomic unit of electric field gradient') / 1e21
BOHR_ANGSTROM = const.value('Bohr radius') * 1e10
CU_BASIS = 'def2-tzvp'
FIELD = 2.0e-4        # strength of the T perturbation, a.u.
LEVEL_SHIFT = 0.10    # lowering of all five 3d orbitals, hartree
FRACTIONS = (0.5, 0.25, 0.0)


def efg_operator(mol):
    """Traceless zz second derivative of 1/|r-R_Cu| in the AO basis."""
    with mol.with_rinv_origin(mol.atom_coord(0)):
        second = (mol.intor('int1e_ipiprinv', comp=9)
                  + mol.intor('int1e_iprinvip', comp=9))
    second = second + second.transpose(0, 2, 1)
    return second[8] - (second[0] + second[4] + second[8]) / 3


def copper_indices(mol, letter):
    """AO indices of the Cu functions with the given angular letter."""
    return np.array([i for i, label in enumerate(mol.ao_labels(fmt=None))
                     if label[0] == 0 and label[2].endswith(letter)])


# Free Cu+ ion: reference 3d orbitals, one for each angular component
ion = gto.M(atom='Cu 0 0 0', charge=1, spin=0, basis=CU_BASIS, verbose=0)
ion_hf = scf.RHF(ion)
ion_hf.conv_tol = 1e-10
ion_hf.kernel()
assert ion_hf.converged
ion_density = ion_hf.make_rdm1()
# Rows: radial functions; columns: xy, yz, z2, xz, x2-y2
ion_d = copper_indices(ion, 'd').reshape(-1, 5)
ion_orbitals = np.zeros((ion.nao, 5))
for m in range(5):
    rows = ion_d[:, m]
    block = ion_density[np.ix_(rows, rows)]
    pivot = int(np.argmax(np.diag(block)))
    ion_orbitals[rows, m] = block[:, pivot] / np.sqrt(2 * block[pivot, pivot])
ion_norms = np.diag(ion_orbitals.T @ ion.intor('int1e_ovlp') @ ion_orbitals)
assert np.allclose(ion_norms, 1, atol=1e-4)

# <r^-3> from values on the z axis, independent of the operator integrals
log_r = np.linspace(np.log(1e-5), np.log(30.0), 5000)
points = np.zeros((log_r.size, 3))
points[:, 2] = np.exp(log_r)
axis_values = ion.eval_gto('GTOval_sph', points) @ ion_orbitals[:, 2]
radial = axis_values / np.sqrt(5 / (4 * np.pi))
inverse_cube = np.sum(radial**2) * (log_r[1] - log_r[0])
angular = np.diag(ion_orbitals.T @ efg_operator(ion) @ ion_orbitals) / inverse_cube
assert np.allclose(angular, np.array([-4, 2, 4, 2, -4]) / 7, atol=2e-3)
hole_to_efg = 4 / 7 * inverse_cube

print(f'Cu+ 3d <r^-3> = {inverse_cube:.3f} a.u.')
print(f'Computed angular factors sigma, pi, delta = '
      f'{angular[2]:.4f}, {angular[1]:.4f}, {angular[0]:.4f}')
print(f'Direct gradient per unit axial hole = {hole_to_efg:.3f} a.u.')
print(f'1 a.u. of gradient = {EFG_UNIT:.4f} x 10^21 V/m^2')
print(f'Imposed 3d lowering = {LEVEL_SHIFT * HARTREE_EV:.3f} eV')


def study(ligand, bond_angstrom, diffuse_exponent, frozen_orbitals):
    ligand_basis = (gto.basis.load('def2-svp', ligand)
                    + [[1, [diffuse_exponent, 1.0]]])
    mol = gto.M(atom=[['Cu', (0, 0, 0)], [ligand, (0, 0, bond_angstrom)]],
                basis={'Cu': CU_BASIS, ligand: ligand_basis},
                verbose=0, max_memory=4000)
    overlap = mol.intor('int1e_ovlp')
    core = scf.hf.get_hcore(mol)
    repulsion = mol.intor('int2e', aosym='s8')
    operator = efg_operator(mol)
    bond = np.linalg.norm(mol.atom_coord(1) - mol.atom_coord(0))
    nuclear = 2 * mol.atom_charge(1) / bond**3
    shells = {letter: copper_indices(mol, letter) for letter in 'spd'}
    orbitals = np.zeros((mol.nao, 5))
    orbitals[:ion.nao] = ion_orbitals
    projector = overlap @ orbitals
    occupied = mol.nelectron // 2
    # The frozen set also holds the ligand valence s orbital, its highest one
    core_count = frozen_orbitals - 1
    grid = dft.gen_grid.Grids(mol)
    grid.atom_grid = {'Cu': (60, 194), ligand: (40, 194)}
    grid.build()

    def solve(functional, hamiltonian, guess=None):
        if functional is None:
            field = scf.RHF(mol)
            field.conv_tol, field.conv_tol_grad = 1e-9, 1e-6
        else:
            field = dft.RKS(mol)
            field.xc = functional
            field.grids = grid
            field.conv_tol, field.conv_tol_grad = 1e-8, 3e-5
        field._eri = repulsion
        field.get_hcore = lambda *args: hamiltonian
        field.max_cycle = 80
        field.kernel(dm0=guess)
        assert field.converged, (ligand, functional)
        return field

    def analyse(field):
        density = field.make_rdm1()
        population = np.diag(projector.T @ density @ projector)
        hole = 2 - population
        weights = (projector[:, 2] @ field.mo_coeff)**2

        def block_part(first, second):
            block = np.ix_(shells[first], shells[second])
            count = 1 if first == second else 2
            return -count * np.sum(density[block] * operator[block])

        inner = field.mo_coeff[:, :core_count]
        return dict(
            q=nuclear - np.sum(density * operator),
            dd=block_part('d', 'd'), sd=block_part('s', 'd'),
            pp=block_part('p', 'p'),
            core=-2 * np.sum((inner @ inner.T) * operator),
            H=hole[2] + (hole[1] + hole[3]) / 2 - hole[0] - hole[4],
            sigma=hole[2], total=population.sum(),
            gap=(field.mo_energy[occupied] - weights @ field.mo_energy)
            * HARTREE_EV)

    hartree_fock = solve(None, core)
    hf = analyse(hartree_fock)
    density = hartree_fock.make_rdm1()
    hybrid = {}
    for fraction in FRACTIONS:
        name = ('PBE,PBE' if fraction == 0 else
                f'{fraction}*HF + {1 - fraction}*PBE, PBE')
        field = solve(name, core, density)
        density = field.make_rdm1()
        hybrid[fraction] = analyse(field)
    lowered = core - LEVEL_SHIFT * projector @ projector.T
    shifted = analyse(solve('PBE,PBE', lowered, density))

    # Coupled-cluster gradient from energies in fields of opposite sign
    energy_hf, energy_sd, energy_sdt = [], [], []
    previous = None
    for sign in (1, -1):
        field = solve(None, core + sign * FIELD * operator,
                      hartree_fock.make_rdm1())
        solver = cc.CCSD(field, frozen=frozen_orbitals)
        solver.conv_tol, solver.conv_tol_normt = 1e-8, 1e-5
        solver.max_cycle = 80
        integrals = solver.ao2mo()
        start1 = start2 = None
        if previous is not None:
            old_coeff, old1, old2 = previous
            rotation = old_coeff.T @ overlap @ field.mo_coeff
            rot_o = rotation[frozen_orbitals:occupied, frozen_orbitals:occupied]
            rot_v = rotation[occupied:, occupied:]
            start1 = rot_o.T @ old1 @ rot_v
            start2 = np.einsum('klcd,ki,lj,ca,db->ijab', old2, rot_o, rot_o,
                               rot_v, rot_v, optimize=True)
            start2 = np.ascontiguousarray(start2)
        solver.kernel(start1, start2, eris=integrals)
        assert solver.converged, ligand
        previous = (field.mo_coeff, solver.t1.copy(), solver.t2.copy())
        triples = solver.ccsd_t(eris=integrals)
        energy_hf.append(field.e_tot)
        energy_sd.append(solver.e_corr)
        energy_sdt.append(solver.e_corr + triples)

    def slope(energies):
        return (energies[0] - energies[1]) / (2 * FIELD)

    q_hf_field = nuclear - slope(energy_hf)
    q_ccsd = hf['q'] - slope(energy_sd)
    q_cc = hf['q'] - slope(energy_sdt)
    pbe, quarter, half = hybrid[0.0], hybrid[0.25], hybrid[0.5]

    # Changes caused by exact exchange and by the imposed level shift
    by_exchange = {key: half[key] - pbe[key] for key in pbe}
    by_lowering = {key: shifted[key] - pbe[key] for key in pbe}
    model_change = hole_to_efg * by_exchange['H']
    exchange_ratio = by_exchange['q'] / by_exchange['H']
    lowering_ratio = by_lowering['q'] / by_lowering['H']
    removed = by_lowering['q'] / (q_cc - pbe['q'])

    # Quadratic inverse interpolation through the three hybrid results
    sample_q = np.array([pbe['q'], quarter['q'], half['q']])
    match_a = np.polyval(np.polyfit(sample_q, [0, 0.25, 0.5], 2), q_cc)
    match_H = np.polyval(np.polyfit(
        sample_q, [pbe['H'], quarter['H'], half['H']], 2), q_cc)

    name = 'Cu' + ligand
    print(f'{name}: bond = {bond * BOHR_ANGSTROM:.3f} angstrom; '
          f'ligand nuclear term = {nuclear:.4f} a.u.')
    for label, row in (('PBE a=0', pbe), ('hybrid a=0.25', quarter),
                       ('hybrid a=0.50', half), ('Hartree-Fock', hf),
                       ('PBE, 3d lowered', shifted)):
        print(f'{name} {label}: q={row["q"]:.4f} a.u., H={row["H"]:.4f} e, '
              f'h_sigma={row["sigma"]:.4f} e, N_3d={row["total"]:.4f} e, '
              f'gap={row["gap"]:.2f} eV')
    print(f'{name} HF q from energy derivative = {q_hf_field:.4f} a.u.')
    print(f'{name} CCSD q = {q_ccsd:.4f} a.u.')
    print(f'{name} CCSD(T) q = {q_cc:.4f} a.u. = '
          f'{q_cc * EFG_UNIT:.3f} x 10^21 V/m^2')
    print(f'{name} PBE q = {pbe["q"] * EFG_UNIT:.3f} x 10^21 V/m^2')
    print(f'{name} PBE minus CCSD(T) = {pbe["q"] - q_cc:.4f} a.u.')
    print(f'{name} direct hole term, change a=0 to 0.5 = '
          f'{model_change:.4f} a.u.')
    for label, change in (('a=0 to 0.5', by_exchange),
                          ('3d lowering', by_lowering)):
        rest = change['q'] - change['dd'] - change['sd'] - change['pp']
        print(f'{name} dq, {label}: total={change["q"]:.4f}; Cu d-d='
              f'{change["dd"]:.4f}, s-d={change["sd"]:.4f}, '
              f'p-p={change["pp"]:.4f}, rest={rest:.4f} a.u.')
        print(f'{name} dq, {label}: core orbitals={change["core"]:.4f}, '
              f'valence orbitals={change["q"] - change["core"]:.4f} a.u.')
    print(f'{name} dq/dH: exact exchange={exchange_ratio:.3f}, '
          f'3d lowering={lowering_ratio:.3f} a.u. per e')
    print(f'{name} part of PBE error removed by 3d lowering = '
          f'{100 * removed:.1f} %')
    print(f'{name} a matching CCSD(T) q = {match_a:.3f} (dimensionless; '
          f'extrapolated if outside 0 to 0.5)')
    print(f'{name} axial hole of the hybrid at that a = {match_H:.4f} e')

    # Analytic density expectation against the derivative of the energy
    assert abs(q_hf_field - hf['q']) < 5e-3
    # Exact exchange widens the gap, reduces the hole and lowers q
    assert pbe['gap'] < quarter['gap'] < half['gap']
    assert pbe['H'] > quarter['H'] > half['H']
    assert pbe['q'] > quarter['q'] > half['q']
    # The hole model describes the d-d part, which is not the whole change
    assert 0.5 < model_change / by_exchange['dd'] < 1.5
    assert by_exchange['q'] < by_exchange['dd'] < 0
    # Lowering 3d without exact exchange also reduces the hole and q
    assert shifted['total'] > pbe['total']
    assert shifted['gap'] > pbe['gap']
    assert shifted['H'] < pbe['H'] and shifted['q'] < pbe['q']
    # The two routes give different q for the same change of the hole
    assert abs(exchange_ratio / lowering_ratio - 1) > 0.1
    # Coupled cluster lies between the two errors, and the PBE error is large
    assert hf['q'] < q_cc < pbe['q']
    assert pbe['q'] - q_cc > 0.5 * abs(q_cc)


study('F', 1.75, 0.12, 11)
study('Cl', 2.05, 0.05, 15)
print('PASS')
```

Printed output:

```
Cu+ 3d <r^-3> = 7.496 a.u.
Computed angular factors sigma, pi, delta = 0.5714, 0.2857, -0.5714
Direct gradient per unit axial hole = 4.284 a.u.
1 a.u. of gradient = 9.7174 x 10^21 V/m^2
Imposed 3d lowering = 2.721 eV
CuF: bond = 1.750 angstrom; ligand nuclear term = 0.4977 a.u.
CuF PBE a=0: q=0.7335 a.u., H=0.1604 e, h_sigma=0.1605 e, N_3d=9.8114 e, gap=3.16 eV
CuF hybrid a=0.25: q=0.1201 a.u., H=0.1158 e, h_sigma=0.1140 e, N_3d=9.8662 e, gap=5.89 eV
CuF hybrid a=0.50: q=-0.4280 a.u., H=0.0792 e, h_sigma=0.0764 e, N_3d=9.9102 e, gap=8.87 eV
CuF Hartree-Fock: q=-1.0644 a.u., H=0.0476 e, h_sigma=0.0440 e, N_3d=9.9470 e, gap=14.30 eV
CuF PBE, 3d lowered: q=0.0407 a.u., H=0.0691 e, h_sigma=0.0712 e, N_3d=9.9036 e, gap=5.13 eV
CuF HF q from energy derivative = -1.0627 a.u.
CuF CCSD q = -0.5985 a.u.
CuF CCSD(T) q = -0.5121 a.u. = -4.976 x 10^21 V/m^2
CuF PBE q = 7.128 x 10^21 V/m^2
CuF PBE minus CCSD(T) = 1.2456 a.u.
CuF direct hole term, change a=0 to 0.5 = -0.3481 a.u.
CuF dq, a=0 to 0.5: total=-1.1615; Cu d-d=-0.4165, s-d=-0.0899, p-p=-0.7225, rest=0.0674 a.u.
CuF dq, a=0 to 0.5: core orbitals=-0.4121, valence orbitals=-0.7494 a.u.
CuF dq, 3d lowering: total=-0.6928; Cu d-d=-0.5224, s-d=-0.0940, p-p=-0.1379, rest=0.0615 a.u.
CuF dq, 3d lowering: core orbitals=-0.0230, valence orbitals=-0.6698 a.u.
CuF dq/dH: exact exchange=14.291, 3d lowering=7.584 a.u. per e
CuF part of PBE error removed by 3d lowering = 55.6 %
CuF a matching CCSD(T) q = 0.541 (dimensionless; extrapolated if outside 0 to 0.5)
CuF axial hole of the hybrid at that a = 0.0738 e
CuCl: bond = 2.050 angstrom; ligand nuclear term = 0.5848 a.u.
CuCl PBE a=0: q=0.6061 a.u., H=0.0911 e, h_sigma=0.0923 e, N_3d=9.8778 e, gap=3.37 eV
CuCl hybrid a=0.25: q=0.1599 a.u., H=0.0627 e, h_sigma=0.0624 e, N_3d=9.9187 e, gap=6.27 eV
CuCl hybrid a=0.50: q=-0.2183 a.u., H=0.0422 e, h_sigma=0.0410 e, N_3d=9.9480 e, gap=9.37 eV
CuCl Hartree-Fock: q=-0.6524 a.u., H=0.0243 e, h_sigma=0.0225 e, N_3d=9.9724 e, gap=14.93 eV
CuCl PBE, 3d lowered: q=0.1788 a.u., H=0.0421 e, h_sigma=0.0440 e, N_3d=9.9299 e, gap=5.56 eV
CuCl HF q from energy derivative = -0.6507 a.u.
CuCl CCSD q = -0.3649 a.u.
CuCl CCSD(T) q = -0.3024 a.u. = -2.938 x 10^21 V/m^2
CuCl PBE q = 5.890 x 10^21 V/m^2
CuCl PBE minus CCSD(T) = 0.9085 a.u.
CuCl direct hole term, change a=0 to 0.5 = -0.2093 a.u.
CuCl dq, a=0 to 0.5: total=-0.8244; Cu d-d=-0.2669, s-d=-0.0766, p-p=-0.5392, rest=0.0583 a.u.
CuCl dq, a=0 to 0.5: core orbitals=-0.2970, valence orbitals=-0.5274 a.u.
CuCl dq, 3d lowering: total=-0.4273; Cu d-d=-0.3208, s-d=-0.1005, p-p=-0.0829, rest=0.0769 a.u.
CuCl dq, 3d lowering: core orbitals=-0.0224, valence orbitals=-0.4049 a.u.
CuCl dq/dH: exact exchange=16.873, 3d lowering=8.726 a.u. per e
CuCl part of PBE error removed by 3d lowering = 47.0 %
CuCl a matching CCSD(T) q = 0.560 (dimensionless; extrapolated if outside 0 to 0.5)
CuCl axial hole of the hybrid at that a = 0.0381 e
PASS
```
